# Osmotic Diffusion in a Ternary Gas: Flux Without a Gradient: test program

```python
"""Osmotic diffusion in a ternary ideal gas (uniform temperature and pressure).

Result under test: where grad x1 = 0, the flux of species 1 relative to the
molar-average velocity is
    J1 = x1*J2*(D13 - D12) / (x2*D13 + (1 - x2)*D12),
so species 1 moves without a gradient of its own if D12 and D13 differ.
x_i: mole fractions; D_ij: Maxwell-Stefan pair diffusivities; J_i: molar
fluxes (divided by total concentration c in the functions, hence in m/s).
F11, F12: Fick coefficients, J1/c = -(F11 grad x1 + F12 grad x2).
Species: 1 = TEOS vapour, 2 = helium, 3 = oxygen. SI units inside.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

kB, NA, R = const.k, const.N_A, const.R


def inverse_matrix(D12, D13, D23):
    return np.array([[0, 1/D12, 1/D13], [1/D12, 0, 1/D23], [1/D13, 1/D23, 0]])


def ms_flux(x, grad, inv_D):
    """Solve the friction balance with zero total flux; rows are points."""
    x, grad = np.atleast_2d(x), np.atleast_2d(grad)
    A = x[:, :, None] * inv_D[None, :, :]
    loss = x @ inv_D
    for i in range(3):
        A[:, i, i] = -loss[:, i]
    b = np.array(grad, dtype=float)
    A[:, 2, :] = 1.0
    b[:, 2] = 0.0
    return np.linalg.solve(A, b[:, :, None])[:, :, 0]


def fick_first_row(x, D12, D13, D23):
    S = x[0]*D23 + x[1]*D13 + x[2]*D12
    return (D13*(x[0]*D23 + (1 - x[0])*D12)/S, x[0]*D23*(D13 - D12)/S)


def osmotic_ratio(x, D12, D13):
    return x[0]*(D13 - D12)/(x[1]*D13 + (1 - x[1])*D12)


# ---- algebra against direct linear solution, random mixtures ----
rng = np.random.default_rng(4)
for _ in range(200):
    x = rng.dirichlet([1.5, 1.5, 1.5])
    D = rng.uniform(0.3, 5.0, 3)
    inv_D = inverse_matrix(*D)
    g1, g2 = rng.normal(size=2)
    g = np.array([g1, g2, -g1 - g2])
    J = ms_flux(x, g, inv_D)[0]
    F11, F12 = fick_first_row(x, *D)
    assert np.isclose(J[0], -F11*g1 - F12*g2, rtol=1e-8, atol=1e-10)
    # entropy production: thermodynamic form against pair-friction form
    u = J/x
    pair = sum(x[i]*x[j]*(u[i] - u[j])**2*inv_D[i, j]
               for i in range(3) for j in range(i + 1, 3))
    assert np.isclose(-np.sum(J*g/x), pair, rtol=1e-7) and pair > 0
    # zero own gradient: flux ratio, and velocity rule in a drifting frame
    g0 = np.array([0.0, g2, -g2])
    J0 = ms_flux(x, g0, inv_D)[0]
    assert np.isclose(J0[0], osmotic_ratio(x, D[0], D[1])*J0[1],
                      rtol=1e-8, atol=1e-10)
    v = J0/x + rng.normal()
    a2, a3 = x[1]/D[0], x[2]/D[1]
    assert np.isclose(v[0], (a2*v[1] + a3*v[2])/(a2 + a3),
                      rtol=1e-7, atol=1e-8)
    # barrier gradient stops species 1; half of it gives uphill flow
    gb = -F12/F11*g2
    Jb = ms_flux(x, [gb, g2, -gb - g2], inv_D)[0]
    Jh = ms_flux(x, [gb/2, g2, -gb/2 - g2], inv_D)[0]
    assert abs(Jb[0]) < 1e-9*(1 + abs(Jb[1]))
    assert Jh[0]*gb > 0

# ---- example inputs ----
torr = const.atm/760
T, p = 400.0, 8*torr
length, width = 0.020, 0.010
M = np.array([208.33, 4.0026, 31.998])*1e-3
diameter = np.array([0.80, 0.22, 0.35])*1e-9
n_gas, c = p/(kB*T), p/(R*T)
x1_start = 0.05


def pair_data(i, j):
    mu = M[i]*M[j]/(M[i] + M[j])/NA
    return mu, (diameter[i] + diameter[j])/2


def pair_diffusivity(i, j):
    mu, s = pair_data(i, j)
    return 3/(8*n_gas*s**2)*np.sqrt(kB*T/(2*np.pi*mu))


# ---- diffusivity from momentum transfer between drifting Maxwellians ----
nodes_s, weights_s = np.polynomial.legendre.leggauss(100)
speed, w_speed = 4.5*(nodes_s + 1), 4.5*weights_s
cosine, w_cos = np.polynomial.legendre.leggauss(30)
s_grid, c_grid = np.meshgrid(speed, cosine, indexing="ij")
small_drift = 1e-3
density = np.pi**-1.5*np.exp(-s_grid**2 + 2*s_grid*small_drift*c_grid
                             - small_drift**2)
moment = 2*np.pi*np.sum(w_speed[:, None]*w_cos*s_grid**4*c_grid*density)
for i, j in ((0, 1), (0, 2), (1, 2)):
    mu, s = pair_data(i, j)
    section = s**2*quad(lambda b: (1 - np.cos(2*np.arccos(b)))*2*np.pi*b,
                        0, 1)[0]
    assert np.isclose(section, np.pi*s**2, rtol=1e-8)
    thermal = np.sqrt(2*kB*T/mu)
    friction = mu*section*thermal**2*moment/(small_drift*thermal)
    assert np.isclose(kB*T/(n_gas*friction), pair_diffusivity(i, j), rtol=1e-5)

D12, D13, D23 = (pair_diffusivity(0, 1), pair_diffusivity(0, 2),
                 pair_diffusivity(1, 2))
inv_D = inverse_matrix(D12, D13, D23)

# ---- midpoint of the duct at the start ----
amplitude = (1 - x1_start)/2
x_mid = np.array([x1_start, amplitude, amplitude])
slope = -amplitude*np.pi/length
g_mid = np.array([0.0, slope, -slope])
J_mid = ms_flux(x_mid, g_mid, inv_D)[0]
u_mid = J_mid/x_mid
F11, F12 = fick_first_row(x_mid, D12, D13, D23)
barrier = -F12/F11*slope
assert J_mid[0]*J_mid[2] > 0 and J_mid[0]*J_mid[1] < 0
assert D13 < D12

# equal pair diffusivities: no molar-frame flux, but a mass-frame flux
J_equal = ms_flux(x_mid, g_mid, inverse_matrix(D12, D12, D23))[0]
mass_velocity_equal = M @ J_equal/(M @ x_mid)
mass_frame_flux = J_equal[0] - x_mid[0]*mass_velocity_equal
assert abs(J_equal[0]) < 1e-10*abs(J_equal[1])
assert abs(mass_frame_flux) > 1e-3*abs(J_equal[1])


# ---- closed duct, finite volumes, direct Maxwell-Stefan fluxes ----
def duct_rate(t, y, inv, cells):
    x = np.column_stack([y[:cells], y[cells:], 1 - y[:cells] - y[cells:]])
    h = length/cells
    J = ms_flux((x[1:] + x[:-1])/2, np.diff(x, axis=0)/h, inv)
    J = np.vstack([np.zeros(3), J, np.zeros(3)])
    rate = -np.diff(J, axis=0)/h
    return np.concatenate([rate[:, 0], rate[:, 1]])


def duct_start(cells):
    z = (np.arange(cells) + 0.5)*length/cells
    return np.concatenate([np.full(cells, x1_start),
                           amplitude*(1 + np.cos(np.pi*z/length))])


times = np.linspace(0, 0.06, 1201)


def evolve(inv, cells):
    sol = solve_ivp(duct_rate, (0, times[-1]), duct_start(cells),
                    method="BDF", t_eval=times, args=(inv, cells),
                    rtol=1e-7, atol=1e-10)
    assert sol.success
    return sol.y[:cells]


fine, coarse = evolve(inv_D, 60), evolve(inv_D, 30)
k_peak = int(np.argmax(fine[0]))
peak = fine[0, k_peak]
assert 0 < k_peak < len(times) - 1
assert abs(peak - coarse[0].max()) < 0.01*(peak - x1_start)
assert abs(fine[0, -1] - x1_start) < 0.5*(peak - x1_start)
control = evolve(inverse_matrix(D12, D12, D23), 30)
assert np.max(np.abs(control - x1_start)) < 1e-7
# initial enrichment rate at the helium end from the Fick cross coefficient
x_end = np.array([x1_start, 1 - x1_start, 0.0])
rate_formula = fick_first_row(x_end, D12, D13, D23)[1] \
    * (-amplitude*(np.pi/length)**2)
rate_direct = duct_rate(0, duct_start(60), inv_D, 60)[0]
assert np.isclose(rate_direct, rate_formula, rtol=0.01)

# ---- neglected effects ----
path_He = 1/sum(n_gas*x_mid[j]*np.pi*pair_data(1, j)[1]**2
                * np.sqrt(1 + M[1]/M[j]) for j in range(3))
viscosity = 3e-5
mass_velocity = M @ J_mid/(M @ x_mid)
pressure_slope = 32*viscosity*abs(mass_velocity)/width**2
w1 = M[0]*x_mid[0]/(M @ x_mid)
pressure_part = abs(x_mid[0] - w1)*pressure_slope/p/abs(barrier)
delta_T, alpha_T = 10.0, 1.0
thermal_part = alpha_T*x1_start*(1 - x1_start)*delta_T/T/length/abs(barrier)
buoyant_speed = const.g*c*abs(M @ g_mid)*width**3/(72*np.sqrt(3)*viscosity)
drift_ratio = abs(u_mid[1] - u_mid[2])/np.sqrt(2*kB*T/pair_data(1, 2)[0])
lorentz_exact = np.sqrt(8*kB*T*NA/(np.pi*M[1]))/3/(n_gas*np.pi*1e-19)
lorentz_first = 3/(8*n_gas*1e-19)*np.sqrt(kB*T*NA/(2*np.pi*M[1]))
kinetic_factor = lorentz_exact/lorentz_first
peak_shifted = evolve(inverse_matrix(D12, D13, D23*kinetic_factor), 30)[0].max()
boiling_T, trouton = 440.0, 10.6
vapour_limit = 760*np.exp(-trouton*(boiling_T/T - 1))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("temperature", T, "K")
show("pressure", p/torr, "Torr")
show("duct length", length*1e3, "mm")
show("duct width", width*1e3, "mm")
for name, mass, dia in zip(("TEOS", "He", "O2"), M, diameter):
    print(f"{name}: molar mass {mass*1e3:.5g} g/mol, "
          f"rough diameter {dia*1e9:.2f} nm")
show("total concentration", c, "mol/m3")
show("D12 TEOS-He", D12*1e4, "cm2/s")
show("D13 TEOS-O2", D13*1e4, "cm2/s")
show("D23 He-O2", D23*1e4, "cm2/s")
print("midpoint fractions TEOS, He, O2:", *[f"{v:.3f}" for v in x_mid])
show("midpoint He gradient", slope/100, "1/cm")
show("F11 at midpoint", F11*1e4, "cm2/s")
show("F12 at midpoint", F12*1e4, "cm2/s")
for name, flux, vel in zip(("TEOS", "He", "O2"), J_mid, u_mid):
    print(f"{name}: flux {flux*c*100:.4g} umol/(cm2 s), "
          f"velocity {vel*100:.4g} cm/s")
show("TEOS flux, molecules", J_mid[0]*c*NA*1e-4, "1/(cm2 s)")
show("flux ratio J1/J2", J_mid[0]/J_mid[1])
show("barrier TEOS gradient", barrier/100, "1/cm")
show("equal D12=D13: mass-frame TEOS flux", mass_frame_flux*c*100,
     "umol/(cm2 s)")
show("initial TEOS rate at He end, formula", rate_formula, "1/s")
show("initial TEOS rate at He end, direct", rate_direct, "1/s")
show("starting TEOS fraction", x1_start)
show("peak TEOS fraction at He end", peak)
show("relative enrichment at peak", 100*(peak/x1_start - 1), "%", 3)
show("time of peak", times[k_peak]*1e3, "ms", 3)
show("TEOS fraction at O2 end at that time", fine[-1, k_peak])
show("TEOS fraction at He end at 60 ms", fine[0, -1])
show("control D12=D13, largest change", np.max(np.abs(control-x1_start)), "", 2)
show("He mean free path", path_He*1e6, "um", 3)
show("Knudsen number (path/width)", path_He/width, "", 2)
show("rough viscosity assumed", viscosity, "Pa s", 2)
show("wall-drag pressure drive / barrier gradient", pressure_part, "", 2)
show("assumed temperature difference", delta_T, "K")
show("assumed thermal diffusion factor", alpha_T)
show("thermal diffusion drive / initial barrier gradient", thermal_part, "", 2)
show("buoyant speed", buoyant_speed*100, "cm/s", 2)
show("He-O2 drift / thermal speed", drift_ratio, "", 2)
show("largest first-order kinetic error factor", kinetic_factor)
show("peak TEOS fraction with D23 raised by it", peak_shifted)
show("J1/J2 with D13 lowered 20%", osmotic_ratio(x_mid, D12, 0.8*D13))
show("J1/J2 with D13 raised 20%", osmotic_ratio(x_mid, D12, 1.2*D13))
show("peak TEOS partial pressure", peak*p/torr, "Torr", 3)
show("rough TEOS saturation pressure", vapour_limit, "Torr", 2)
print("tests ok")
```

It prints:

```
temperature: 400 K
pressure: 8 Torr
duct length: 20 mm
duct width: 10 mm
TEOS: molar mass 208.33 g/mol, rough diameter 0.80 nm
He: molar mass 4.0026 g/mol, rough diameter 0.22 nm
O2: molar mass 31.998 g/mol, rough diameter 0.35 nm
total concentration: 0.3207 mol/m3
D12 TEOS-He: 27.41 cm2/s
D13 TEOS-O2: 8.113 cm2/s
D23 He-O2: 92.21 cm2/s
midpoint fractions TEOS, He, O2: 0.050 0.475 0.475
midpoint He gradient: -0.7461 1/cm
F11 at midpoint: 11.57 cm2/s
F12 at midpoint: -4.141 cm2/s
TEOS: flux -0.9908 umol/(cm2 s), velocity -61.79 cm/s
He: flux 18.74 umol/(cm2 s), velocity 123 cm/s
O2: flux -17.75 umol/(cm2 s), velocity -116.5 cm/s
TEOS flux, molecules: -5.967e+17 1/(cm2 s)
flux ratio J1/J2: -0.05288
barrier TEOS gradient: -0.2669 1/cm
equal D12=D13: mass-frame TEOS flux: 1.004 umol/(cm2 s)
initial TEOS rate at He end, formula: 8.464 1/s
initial TEOS rate at He end, direct: 8.448 1/s
starting TEOS fraction: 0.05
peak TEOS fraction at He end: 0.07309
relative enrichment at peak: 46.2 %
time of peak: 8.4 ms
TEOS fraction at O2 end at that time: 0.03692
TEOS fraction at He end at 60 ms: 0.05479
control D12=D13, largest change: 2.8e-17
He mean free path: 19 um
Knudsen number (path/width): 0.0019
rough viscosity assumed: 3e-05 Pa s
wall-drag pressure drive / barrier gradient: 8.8e-05
assumed temperature difference: 10 K
assumed thermal diffusion factor: 1
thermal diffusion drive / initial barrier gradient: 0.0022
buoyant speed: 0.18 cm/s
He-O2 drift / thermal speed: 0.0018
largest first-order kinetic error factor: 1.132
peak TEOS fraction with D23 raised by it: 0.07382
J1/J2 with D13 lowered 20%: -0.05986
J1/J2 with D13 raised 20%: -0.04647
peak TEOS partial pressure: 0.585 Torr
rough TEOS saturation pressure: 2.6e+02 Torr
tests ok
```
